# Silicon 3s Spin Density from a Hyperfine Splitting

## Question

A silicon dangling bond in a silica-like interlayer dielectric holds one unpaired electron. When the silicon nucleus is \(^{29}\mathrm{Si}\), with nuclear spin \(I=1/2\), the electron-spin-resonance line splits into two. The isotropic part of the coupling, expressed as a magnetic field, is \(a_{\rm iso}=42\) mT. A calculated reference for one full atomic 3s electron is \(a_{3s}=164\) mT.

Treat the unpaired electron as occupying one orbital,

\[
\psi=c_s\,\phi_{3s}+c_p\,\phi_{3p}+\chi ,
\]

where \(\phi_{3s}\) and \(\phi_{3p}\) are normalized orbitals of the defect silicon and \(\chi\) lies on other atoms. Neglect overlap between \(\chi\) and the silicon orbitals, and the value of \(\chi\) at the silicon nucleus. Take the electron g factor as isotropic.

**(a)** Show that a spherical magnetization \(M(r)\hat{\mathbf z}\), vanishing at large \(r\), produces the field \(\tfrac23\mu_0M(0)\hat{\mathbf z}\) at its centre. Hence find the contact coupling in field units.

**(b)** Find the 3s spin density on the defect silicon, and the range allowed by rounding of the two data.

**(c)** Does the result establish an sp\(^3\) hybrid?

**(d)** Find how the splitting depends on the direction of the applied field. Use \(\langle r^{-3}\rangle=1.581\,a_0^{-3}\) for the 3p orbital, from a restricted Hartree-Fock calculation of the free atom with two electrons spread evenly over the three 3p orbitals; \(a_0\) is the Bohr radius. What error follows if the splitting across the hybrid axis is taken for the isotropic one?

**(e)** The spectrum is recorded at a fixed 9.5 GHz while the field is swept. Is the line separation equal to the coupling?

**(f)** Two nonrelativistic, spherically averaged calculations of the free silicon atom, both in a large Gaussian basis, give \(|\phi_{3s}(0)|^2=3.959\,a_0^{-3}\) (Hartree-Fock) and \(5.113\,a_0^{-3}\) (Hartree-Fock-Slater, with full Slater exchange and no correlation). An unrestricted Hartree-Fock calculation of the atom's triplet state gives a contact coupling of \(-2.44\) mT per 3p electron, through spin polarization of the s shells. The minus sign means opposite to the coupling of an unpaired 3s electron. How do these numbers affect the answer to (b)?

**(g)** What may be concluded about a real dielectric film?

## Model answers

### (a) The contact coupling

A magnetization is equivalent to a bound current density \(\mathbf J=\nabla\times\mathbf M\). Since \(\hat{\mathbf z}\) is constant,

\[
\mathbf J=\nabla M\times\hat{\mathbf z}
=M'(r)\,\hat{\mathbf r}\times\hat{\mathbf z}
=-M'(r)\sin\theta\,\hat{\boldsymbol\varphi}.
\]

The last step uses \(\hat{\mathbf z}=\cos\theta\,\hat{\mathbf r}-\sin\theta\,\hat{\boldsymbol\theta}\) and \(\hat{\mathbf r}\times\hat{\boldsymbol\theta}=\hat{\boldsymbol\varphi}\).

In the Biot-Savart law the vector from the current element to the centre is \(-r\hat{\mathbf r}\). Therefore

\[
\mathbf B(0)=-\frac{\mu_0}{4\pi}\int
\frac{\mathbf J\times\hat{\mathbf r}}{r^2}\,dV .
\]

Because \(\hat{\boldsymbol\varphi}\times\hat{\mathbf r}=\hat{\boldsymbol\theta}\) and \(\hat{\boldsymbol\theta}\cdot\hat{\mathbf z}=-\sin\theta\), the z component is

\[
B_z(0)=-\frac{\mu_0}{4\pi}\int\frac{M'(r)\sin^2\theta}{r^2}\,dV .
\]

With \(dV=r^2\sin\theta\,dr\,d\theta\,d\varphi\), the factors of \(r^2\) cancel. The angular integral is \(2\pi\int_0^\pi\sin^3\theta\,d\theta=8\pi/3\), and the radial one is \(\int_0^\infty M'\,dr=-M(0)\). Thus

\[
B_z(0)=-\frac{\mu_0}{4\pi}\,\frac{8\pi}{3}\,[-M(0)]
=\frac23\mu_0M(0).
\]

The electron's magnetic moment is \(-g_e\mu_B\mathbf S\), with \(g_e>0\) and \(\mathbf S\) dimensionless. For an s orbital the magnetization is \(-g_e\mu_B\mathbf S|\psi(r)|^2\). The nuclear moment is \(g_n\mu_N\mathbf I\), and its energy in the field at the centre is

\[
E=-g_n\mu_N\mathbf I\cdot\mathbf B(0)
=\frac23\mu_0g_e\mu_Bg_n\mu_N|\psi(0)|^2\,\mathbf S\cdot\mathbf I .
\]

The two minus signs have cancelled. Division by \(g_e\mu_B\) turns the energy coefficient into a field:

\[
A=\frac23\mu_0g_n\mu_N|\psi(0)|^2,\qquad a=|A|.
\]

For \(^{29}\mathrm{Si}\), \(g_n=-1.1106\), so \(A\) is negative. The two data in the question are magnitudes. Inserting the constants gives

\[
a=K|\psi(0)|^2,\qquad K=31.71\ \mathrm{mT}\,a_0^3 .
\]

### (b) The 3s spin density

A p orbital vanishes at its own nucleus, and \(\chi\) is neglected there. Hence

\[
\psi(0)=c_s\phi_{3s}(0),\qquad
|\psi(0)|^2=c_s^2|\phi_{3s}(0)|^2 .
\]

If the 3s orbital of the defect has the same density at the nucleus as the reference orbital, then

\[
\frac{a_{\rm iso}}{a_{3s}}
=\frac{Kc_s^2|\phi_{3s}(0)|^2}{K|\phi_{3s}(0)|^2}=c_s^2 .
\]

In this one-orbital model \(c_s^2\) is the 3s spin density, which I call \(\rho_s\). Numerically,

\[
\rho_s=\frac{42}{164}=0.256 .
\]

About 26 percent of the unpaired electron is in the silicon 3s orbital, on the scale set by the reference. Both couplings carry the same sign of \(g_n\), so the ratio of magnitudes equals the ratio of signed values.

If each datum is rounded to the nearest millitesla, the extremes are \(41.5/164.5=0.252\) and \(42.5/163.5=0.260\). Rounding alone therefore allows 25.2 to 26.0 percent. This range does not include the uncertainty of the model.

In frequency units, with 28.025 MHz per mT, the couplings are 1177 MHz and 4596 MHz. Their ratio is the same.

### (c) Spin density and hybrid character

Let \(L=c_s^2+c_p^2\) be the fraction of the electron on the defect silicon. The normalized orbital on that atom is \((c_s\phi_{3s}+c_p\phi_{3p})/\sqrt L\), so its s character is

\[
f_s=\frac{c_s^2}{L}=\frac{\rho_s}{L}.
\]

An sp\(^3\) hybrid has \(f_s=1/4\). If \(L=1\), the measured coupling gives \(f_s=25.6\) percent, close to that value. If \(L=0.8\), it gives \(0.256/0.8=32.0\) percent, close to the one third of an sp\(^2\) hybrid. The isotropic coupling is the same in both cases, so it does not establish an sp\(^3\) hybrid by itself.

It does set a lower limit on localization within the model. Since \(f_s\) cannot exceed one, \(L\ge\rho_s=0.256\). A second measured quantity is needed to find \(L\). The anisotropy in (d) can provide it if a reliable reference for the 3p orbital is available.

### (d) Dependence on direction

Away from the nucleus, the electron acts as a distribution of magnetic dipoles. For spin along the hybrid axis, the dipolar field component along that axis contains the average of \((3u^2-1)/r^3\), where \(u=\cos\vartheta\) and \(\vartheta\) is the polar angle of the electron's position.

The s density is spherical and contributes zero, because \(\int_{-1}^{1}(3u^2-1)\,du=0\). The s-p cross term is odd in \(u\) and also integrates to zero. For the p density, normalized in \(u\) as \(3u^2/2\),

\[
\int_{-1}^{1}\frac{3u^2}{2}(3u^2-1)\,du
=\frac32\left(\frac65-\frac23\right)=\frac45 .
\]

The sum of \(3n_i^2-1\) over the three Cartesian components of a unit vector is zero. By axial symmetry, each perpendicular value is therefore \(-2/5\). The dipolar principal values are \(2b,-b,-b\), where

\[
b=\frac25\,\frac{\mu_0}{4\pi}|g_n|\mu_N\langle r^{-3}\rangle c_p^2 .
\]

Dipoles on neighbouring atoms are neglected. The contact and dipolar terms have the same factor \(g_n\), so they add along the axis and partly cancel across it.

At high applied field the electron spin follows that field. The nucleus, whose own Zeeman energy is small here, follows the hyperfine field. The splitting is then the length of the hyperfine tensor applied to the field direction:

\[
a(\theta)=\sqrt{(a_{\rm iso}+2b)^2\cos^2\theta
+(a_{\rm iso}-b)^2\sin^2\theta},
\]

where \(\theta\) is now the angle between the applied field and the hybrid axis. Expanding the squares and keeping terms linear in \(b\) gives

\[
a(\theta)\simeq
\sqrt{a_{\rm iso}^2+2a_{\rm iso}b(2\cos^2\theta-\sin^2\theta)}
\simeq a_{\rm iso}+b(3\cos^2\theta-1).
\]

To find \(b\) for a full 3p electron, compare its constants with \(K\):

\[
b_{3p}=\frac{3}{20\pi}K\langle r^{-3}\rangle
=\frac{3}{20\pi}(31.71)(1.581)\ \mathrm{mT}=2.39\ \mathrm{mT}.
\]

This value is a low estimate. In the calculation behind \(\langle r^{-3}\rangle\), each 3p orbital holds 2/3 of an electron. Let \(F\) be the Coulomb repulsion between two 3p electrons, taken as equal for all pairs of 3p orbitals, and neglect exchange between different 3p orbitals. A 3p electron then feels a repulsion \(2F\) from the shell. Restricted exchange removes half of the same-orbital part \(2F/3\), which leaves \(5F/3\). In the real atom the electron feels only \(F\), from the one other 3p electron. The excess repulsion makes the calculated orbital too diffuse, and so makes \(\langle r^{-3}\rangle\) too small.

Given the result of (b), the 3p share is largest when \(L=1\), where it is \(1-0.256=0.744\). Then \(b=0.744\times2.39=1.78\) mT, and

\[
a_\parallel=42+2(1.78)=45.6\ \mathrm{mT},\qquad
a_\perp=42-1.78=40.2\ \mathrm{mT}.
\]

The mean \((a_\parallel+2a_\perp)/3\) returns 42 mT. Using \(a_\perp\) in its place would give \(40.2/164=24.5\) percent, about one percentage point too low. The error grows in proportion to \(b_{3p}\). An unrestricted Hartree-Fock calculation of the triplet atom gives \(\langle r^{-3}\rangle=2.03\,a_0^{-3}\), \(b_{3p}=3.08\) mT and an error of 1.4 points. The Hartree-Fock-Slater calculation, whose 3s density lies close to the 164 mT reference (see (f)), gives \(2.92\,a_0^{-3}\), 4.43 mT and 2.0 points, about twice the figure above.

This matters in an amorphous film, where hybrid axes point in all directions. For random axes \(w=\cos\theta\) is uniformly distributed. In the linear approximation \(da=6bw\,dw\), so the number of centres per interval of splitting varies as \(1/w\). It is greatest near \(w=0\), the perpendicular splitting. If the coupling itself varies little from site to site, a peak position can therefore lie nearer to \(a_\perp\) than to \(a_{\rm iso}\). A spread of couplings wider than the anisotropy blurs this peak and moves it back towards \(a_{\rm iso}\).

Within the model, a measured \(b\) also gives the localization:

\[
L=\frac{a_{\rm iso}}{a_{3s}}+\frac{b}{b_{3p}} .
\]

For \(L=0.8\) the 3p share is 0.544 and \(b=1.30\) mT, compared with 1.78 mT for \(L=1\). The distinction relies on atomic values for both orbitals. Because the \(b_{3p}\) used here is too small, it makes the \(L\) inferred from a measured \(b\) too large. Any measured \(b\) above 1.78 mT would even give \(L>1\), which is impossible. The case is not remote: an unrestricted Hartree-Fock calculation of the model radical Si(OH)\(_3\), at an assumed geometry, gives \(b\approx2.15\) mT. A better 3p reference is therefore needed before this formula is applied to a real centre.

### (e) Separation at fixed frequency

Consider the isotropic coupling alone and omit the small nuclear Zeeman term. Divided by \(g_e\mu_B\), the Hamiltonian is \(BS_z+A\mathbf S\cdot\mathbf I\). The states with both spins up or both down have energies \(\pm B/2+A/4\). The other two states mix through

\[
\begin{pmatrix}
B/2-A/4 & A/2\\
A/2 & -B/2-A/4
\end{pmatrix},
\]

whose eigenvalues are \(-A/4\pm\tfrac12\sqrt{B^2+A^2}\). The two electron-spin transitions connect the up-up state to the lower mixed state, and the upper mixed state to the down-down state. Setting their energies equal to \(B_0=h\nu/(g_e\mu_B)\) gives

\[
\frac B2\pm\frac A2+\frac12\sqrt{B^2+A^2}=B_0 .
\]

Define \(x=B_0\mp A/2\). Then \(\sqrt{B^2+A^2}=2x-B\). Squaring and cancelling \(B^2\),

\[
A^2=4x^2-4xB,\qquad B=x-\frac{A^2}{4x}.
\]

Whatever the sign of \(A\), the two values of \(x\) are \(x_\pm=B_0\pm a/2\). The line separation is

\[
\Delta B=a+\frac{a^2}{4}\left(\frac1{x_-}-\frac1{x_+}\right)
=a+\frac{a^3}{4x_-x_+}.
\]

Since \(x_-x_+=B_0^2-a^2/4\),

\[
\Delta B=a\left[1+\frac{a^2}{4B_0^2-a^2}\right].
\]

At 9.5 GHz, \(B_0=338.98\) mT. For \(a=42\) mT the lines lie at 316.6 and 358.8 mT, and their separation is 42.16 mT. The excess is 0.16 mT, or 0.4 percent of the coupling. The separation is thus not equal to the coupling, but the difference is smaller than the rounding of the given datum.

The midpoint of the pair lies 1.3 mT below \(B_0\). This shift is larger than the error in the separation, so the midpoint should not be used without correction to find the g factor. When \(a\ll B_0\), the relative error of the separation falls as \(a^2/(4B_0^2)\), and a higher microwave frequency reduces it.

### (f) The reference and spin polarization

The free silicon atom has the valence configuration \(3s^23p^2\). Its 3s shell is filled, so the coupling of a single unpaired 3s electron is not read directly from the ground state. It depends on a calculated density at the nucleus. The two densities give

\[
\begin{aligned}
\text{Hartree-Fock:}\quad &a_{3s}=31.71\times3.959=125.5\ \mathrm{mT},\\
\text{Hartree-Fock-Slater:}\quad &a_{3s}=31.71\times5.113=162.1\ \mathrm{mT}.
\end{aligned}
\]

The corresponding 3s shares are \(42/125.5=33.5\) percent and \(42/162.1=25.9\) percent. The supplied reference of 164 mT corresponds to a density of \(164/31.71=5.17\,a_0^{-3}\), close to the second calculation. Closeness to one approximate calculation does not show that this scale is the more accurate one.

The value of 26 percent is therefore firm as a ratio to 164 mT, but less firm as an absolute spin density. The change to the Hartree-Fock scale moves it by about 8 percentage points, far more than the rounding, the orientation error in (d) or the field-sweep error in (e). When shares from different defects are compared, the same reference must be used for all of them. The comparison also assumes that the 3s density at the nucleus and the spin polarization change little from one defect to the next, which is doubtful when the neighbouring atoms differ.

The Hartree-Fock calculation is the one used in (d). Its excess repulsion acts directly on the 3p electrons and only indirectly on the 3s orbital, but the indirect effect is not negligible. An unrestricted Hartree-Fock calculation of the triplet atom gives a spin-averaged 3s density of \(3.81\,a_0^{-3}\), about 4 percent lower, and a share of 34.7 percent. The atomic values are also not converged in the basis to the digits given: a denser basis moves 3.959, 5.113 and 1.581 to 3.969, 5.121 and 1.576, shifts of up to 0.3 percent. Both calculations omit relativity. Its natural scale is \((Z\alpha)^2=1.0\) percent for \(Z=14\), where \(\alpha\) is the fine-structure constant. The numerical coefficient multiplying this scale has not been calculated here.

Spin polarization adds a contact term even for a pure 3p electron. The unpaired spin acts differently on the spin-up and spin-down electrons of the s shells, and their densities at the nucleus no longer cancel. As an illustration, let the atomic value apply to the defect in proportion to its 3p share, and take \(L=1\). Measuring signs relative to the direct 3s term,

\[
42=164\rho_s-2.44(1-\rho_s).
\]

Collecting the terms in \(\rho_s\) gives

\[
\rho_s=\frac{42+2.44}{164+2.44}=0.267 .
\]

With the atomic value, the share rises by about one percentage point. This is not a correction to apply to the defect. Its s electrons take part in bonds that the free atom lacks, and polarization of those bonds can give a contact term of the opposite sign and of larger size. The share would then fall instead of rising. Unrestricted Hartree-Fock also omits correlation. The atomic value is a small sum of opposing shell terms: adding d functions to the basis changes it to \(-2.36\) mT, and the PBE0 hybrid functional gives \(-2.98\) mT.

The limit of a planar silicon site shows where the simple ratio fails. If reflection in the plane is a symmetry and the unpaired orbital is odd under it, that orbital has no 3s part. The direct contact term is zero, but spin polarization can still produce a coupling. With the atomic magnitude of 2.44 mT, dividing by 164 mT would report a 3s share of 1.5 percent where the true share is zero. In a bonded silicon the false share can be larger: for planar SiH\(_3\), PBE0 and unrestricted Hartree-Fock give \(+5.5\) and \(+11.6\) mT, false shares of 3.4 and 7.1 percent. The ratio is useful only when the direct term is much larger than the polarization term.

### (g) A real dielectric film

The model corresponds to an E′-type centre in silica, an unpaired electron on a silicon atom bonded to three oxygen atoms. An isotropic coupling of roughly 40 mT is typical of such a centre, and 9.5 GHz is an ordinary measuring frequency. The chosen values are therefore in the usual range. A carbon-doped low-k film can also contain silicon bonded to carbon, for which the coupling need not be 42 mT. Real amorphous films break the assumption of a single geometry: bond angles vary from site to site, and so does the coupling. With the reference held at 164 mT, each change of 1 mT moves the inferred share by \(1/164\), or 0.6 percentage points. An illustrative spread of \(\pm2\) mT would thus give \(\pm1.2\) points. The assumption that the 3s orbital keeps its atomic density at the nucleus is also broken to some degree, since charge and bonding can contract or expand it. The size of this change has not been calculated for the defect, and it may well be larger than in the following example: at the Hartree-Fock level the 3s density at the nucleus is more than 10 percent higher in Si\(^+\) and more than 25 percent higher in Si\(^{2+}\) than in the neutral atom. If that density were 5 percent higher than in the reference, the inferred share would fall by the factor \(1/1.05\), from 25.6 to 24.4 percent.

The coupling describes where the unpaired electron is, not its energy. It does not place the defect level relative to the band edges of the dielectric or a neighbouring conductor, and it does not give the number of defects. Those questions require an energy-sensitive measurement or calculation, and a calibrated signal intensity. A charge state with no unpaired electron gives no such doublet, so its absence does not prove that the defect is absent.
